\section*{Hydrogen-Abstraction Barriers from Two Crossing Parabolas and the Evans–Polanyi Slope, part 2}

A radical $\mathrm{X}$ (O, H, OH or F) takes a hydrogen atom from a methyl group in a SiCOH film. The question is how the barrier changes with the reaction energy. The coordinate $x$ measures the progress of the hydrogen atom from carbon to $\mathrm{X}$. Each fixed bonding pattern has an energy curve, called a diabat:
\begin{align}
V_1(x)&=\tfrac12 kx^2, \label{v1}\\
V_2(x)&=\tfrac12 k(x-d)^2+H. \label{v2}
\end{align}
Here $k$ is the common curvature and $d$ the distance between the minima. The reaction energy $H$ is the potential energy of the product minimum minus that of the reactant minimum. The system follows the lower curve, so the barrier $E^\ddagger$ is the height of the crossing $x^*$ above the reactant minimum. With the intrinsic barrier
\begin{equation}
E_0=\frac{kd^2}{8}, \label{e0}
\end{equation}
the simple formula is
\begin{equation}
\boxed{E^\ddagger=E_0\left(1+\frac{H}{4E_0}\right)^2,\qquad |H|\le 4E_0.} \label{barrier}
\end{equation}
Multiplied out, it reads
\begin{equation}
E^\ddagger=E_0+\frac H2+\frac{H^2}{16E_0}. \label{expanded}
\end{equation}
At fixed $k$ and $d$ the slope $dE^\ddagger/dH$ equals $x^*/d$, which is one half at $H=0$.

That value also follows from symmetry. If a smooth function $B(H)$ gives the barriers of a family that contains each reverse reaction, with reaction energy $-H$, then
\begin{equation}
B(H)-B(-H)=H, \label{symmetry}
\end{equation}
and differentiation at $H=0$ gives $B'(0)=\tfrac12$.

The example takes $k=1600\ \mathrm{eV/nm^2}$ and $d=0.05$ nm for all four radicals, so $E_0=0.50$ eV. For O, H, OH and F, the rough reaction energies are $-0.1$, $-0.2$, $-0.8$ and $-1.5$ eV, and the barriers are 0.451, 0.405, 0.180 and 0.031 eV. The reverse barrier for oxygen is 0.55 eV. Rates are compared at $T=300$ K, where $k_{\rm B}T=0.0259$ eV, as equal prefactors times $\exp(-E^\ddagger/k_{\rm B}T)$.

\section{Unequal bonds, electronic coupling and quantum motion}

The model consists of a reactant parabola $V_1=\tfrac12kx^2$ and a product parabola $V_2=\tfrac12k(x-d)^2+H$, where $x$ is the progress of the hydrogen atom, $d$ the distance between the minima and $H$ the reaction energy, negative for an exothermic step. They cross at $x^*$, and for $|H|\le4E_0$ the barrier is $E^\ddagger=E_0(1+H/4E_0)^2$ with $E_0=kd^2/8$. Its slope $dE^\ddagger/dH=x^*/d$ is one half at $H=0$. The example for a SiCOH film has $k=1600\ \mathrm{eV/nm^2}$, $d=0.05$ nm and $E_0=0.50$ eV. Its barriers are 0.451, 0.405, 0.180 and 0.031 eV for O, H, OH and F, whose reaction energies are $-0.1$, $-0.2$, $-0.8$ and $-1.5$ eV. The model leaves out several effects, and each can be given a rough size.

The first is that different radicals need not share one intrinsic barrier. Differentiating $E^\ddagger=E_0+H/2+H^2/(16E_0)$ at fixed $H$ gives
\begin{equation}
\frac{\partial E^\ddagger}{\partial E_0}=1-\left(\frac{H}{4E_0}\right)^2 .
\end{equation}
Near thermoneutrality an error in $E_0$ passes almost undiminished into the barrier. For the oxygen atom, $E_0=0.4$ eV gives a barrier of 0.352 eV, and $E_0=0.6$ eV gives 0.551 eV. At 300 K the exponential factor is then multiplied by 47 or divided by 47. The difference in reaction energy between atomic hydrogen and atomic oxygen is worth only a factor of 6. A common $E_0$ therefore cannot settle which of these two abstracts faster. Hydroxyl is faster than atomic hydrogen by a factor of about $6\times10^3$ and faster than atomic oxygen by about $4\times10^4$. An error of 0.1 eV in one of the intrinsic barriers changes these ratios by a factor of at most about 50, so it does not reverse the order.

The second effect is unequal curvature. An O--H bond is stiffer than a C--H bond, roughly by a factor of 1.6 in force constant. Let the reactant parabola have curvature $k_1$ and the product parabola $k_2$. The crossing between the minima satisfies
\begin{equation}
\tfrac12k_1x^{*2}=\tfrac12k_2(x^*-d)^2+H. \label{unequal}
\end{equation}
Differentiating both sides with respect to $H$, with $k_1$, $k_2$ and $d$ fixed, gives
\begin{equation}
k_1x^*\frac{dx^*}{dH}=k_2(x^*-d)\frac{dx^*}{dH}+1,
\qquad
\frac{dx^*}{dH}=\frac{1}{k_1x^*+k_2(d-x^*)} .
\end{equation}
The barrier is $\tfrac12k_1x^{*2}$, so its slope is
\begin{equation}
\frac{dE^\ddagger}{dH}=k_1x^*\frac{dx^*}{dH}=\frac{k_1x^*}{k_1x^*+k_2(d-x^*)} .
\end{equation}
The two terms in the denominator are the steepnesses of the two curves at the crossing. At $H=0$, equation \eqref{unequal} requires $\sqrt{k_1}\,x^*=\sqrt{k_2}\,(d-x^*)$. Call this common value $s$. Then $k_1x^*=\sqrt{k_1}\,s$ and $k_2(d-x^*)=\sqrt{k_2}\,s$, and $s$ cancels:
\begin{equation}
\left.\frac{dE^\ddagger}{dH}\right|_{H=0}
=\frac{\sqrt{k_1}}{\sqrt{k_1}+\sqrt{k_2}}
=\frac{1}{1+\sqrt{k_2/k_1}} . \label{unequalslope}
\end{equation}
For $k_2/k_1=1.6$ the slope is $1/(1+1.265)=0.44$. The symmetry argument for one half does not apply here, because the reverse reaction starts on the stiffer parabola and so belongs to a different family.

The third effect is the mixing of the two bonding patterns. In hydrogen abstraction it is strong, and it rounds off the crossing. Let the diabats have curvature $k_s$ and cross at the height $E_c=k_sd^2/8$ when their minima are level. With $q=x/d$ and $\lambda=4E_c=k_sd^2/2$, the energies are the eigenvalues of
\begin{equation}
\begin{pmatrix}\lambda q^2 & W\\ W&\lambda(1-q)^2+h\end{pmatrix}, \label{matrix}
\end{equation}
where $W>0$ is a coupling independent of $q$, and $h$ is the offset of the diabatic minima. The reaction energy $H$ is now the difference between the two minima of the lower eigenvalue, so $h$ and $H$ are no longer the same. Writing $\Delta=\lambda(1-q)^2+h-\lambda q^2=\lambda(1-2q)+h$ for the difference of the diagonal elements, the lower eigenvalue is
\begin{equation}
E=\frac{\lambda q^2+\lambda(1-q)^2+h}{2}-R,\qquad
R=\sqrt{\frac{\Delta^2}{4}+W^2}. \label{lower}
\end{equation}

Let $w$ be the weight of the product pattern in the lower state. The derivative of an eigenvalue is the expectation value of the derivative of the matrix, because the change of a normalized eigenvector contributes nothing at first order. Since $h$ appears only in the product element, $w=\partial E/\partial h$, and \eqref{lower} gives
\begin{equation}
w=\frac12\left(1-\frac{\Delta}{2R}\right). \label{weight}
\end{equation}
The derivative with respect to $q$ acts on both diagonal elements:
\begin{equation}
\frac{\partial E}{\partial q}=(1-w)\,2\lambda q-w\,2\lambda(1-q)=2\lambda(q-w).
\end{equation}
At every stationary point, therefore, $q=w$: the relative position equals the product weight. A stationary energy also changes with $h$ at the rate $w=q$, because the shift of the point itself has no first-order effect.

Set $y=1-2q$. By \eqref{weight} the condition $q=w$ becomes $y=\Delta/(2R)$. For $h=0$, $\Delta=\lambda y$, and the condition reads $y=\lambda y/(2R)$. Either $y=0$, or $R=\lambda/2$. In the second case $\lambda^2y^2/4+W^2=\lambda^2/4$, so
\begin{equation}
y=\pm y_0,\qquad y_0=\sqrt{1-\frac{4W^2}{\lambda^2}},\qquad 2W<\lambda .
\end{equation}
With $q=(1-y)/2$ the first term of \eqref{lower} is $\lambda(1+y^2)/4$. At $y=0$ the energy is $\lambda/4-W$. At $y=\pm y_0$ it is $\lambda(1+y_0^2)/4-\lambda/2=\lambda(y_0^2-1)/4=-W^2/\lambda$. The outer points are the minima and the middle one is the top, so the intrinsic barrier is
\begin{equation}
E_0=\frac\lambda4-W+\frac{W^2}{\lambda}=\frac{(\lambda-2W)^2}{4\lambda}
=E_c\left(1-\frac{W}{2E_c}\right)^2. \label{coupled}
\end{equation}
If $2W\ge\lambda$ the two wells have merged and no barrier is left.

The slope at $h=0$ follows from the positions of the stationary points. The reactant minimum is at $q=(1-y_0)/2$, the top at $\tfrac12$ and the product minimum at $(1+y_0)/2$. The barrier, top minus reactant, changes with $h$ at the rate $\tfrac12-(1-y_0)/2=y_0/2$. The reaction energy, product minus reactant, changes at the rate $y_0$. The ratio is
\begin{equation}
\frac{dE^\ddagger}{dH}=\frac{y_0/2}{y_0}=\frac12 .
\end{equation}
Constant coupling lowers the barrier but leaves the slope at thermoneutrality at one half, provided that the slope is taken against the reaction energy between the actual minima.

A C--H stretch has a curvature of roughly $k_s=3000\ \mathrm{eV/nm^2}$, nearly twice the value in the example. With $d=0.05$ nm the bare crossing height is $E_c=0.94$ eV. Solving \eqref{coupled} for the coupling that brings the barrier down to 0.50 eV,
\begin{equation}
W=2E_c\left(1-\sqrt{\frac{E_0}{E_c}}\right)=1.875\,(1-0.730)\ \mathrm{eV}=0.51\ \mathrm{eV}.
\end{equation}
This value is not a measured coupling. A real C--H bond softens as it is stretched, which lowers the crossing before any coupling acts, and $W$ makes up for both effects here. The $E_0$ and $k$ of the simple model are thus best read as effective quantities, in which the coupling and the softening have been absorbed. Against the diabatic offset $h$ the slope is $y_0/2=0.48$.

Away from $H=0$ the coupled barrier need not follow the simple formula with the same $E_0$. Its curvature shows the difference. Differentiating $y=\Delta/(2R)$, with $\Delta=\lambda y+h$, gives
\begin{equation}
\frac{dy}{dh}=\frac{W^2}{2R^3}\left(\lambda\frac{dy}{dh}+1\right).
\end{equation}
At the top $R=W$, hence $dy/dh=-1/(\lambda-2W)$ and $dq/dh=1/[2(\lambda-2W)]$. At both minima $R=\lambda/2$, hence $dy/dh=4W^2/(\lambda^3y_0^2)$ and $dq/dh=-2W^2/(\lambda^3y_0^2)$. The minima shift equally, so their separation $dH/dh=y_0$ is stationary at $h=0$. The slope $dE^\ddagger/dH$ is the distance from reactant to top divided by this separation. Its derivative with respect to $H$ needs one more factor $1/y_0$:
\begin{equation}
\frac{d^2E^\ddagger}{dH^2}=\frac1{y_0^2}\left[\frac1{2(\lambda-2W)}+\frac{2W^2}{\lambda^3y_0^2}\right].
\end{equation}
Inserting $y_0^2=(\lambda-2W)(\lambda+2W)/\lambda^2$ and dividing by the simple value $1/(8E_0)=\lambda/[2(\lambda-2W)^2]$ leaves
\begin{equation}
8E_0\frac{d^2E^\ddagger}{dH^2}
=\frac{\lambda^2+2\lambda W+4W^2}{(\lambda+2W)^2}
=1-\frac{2\lambda W}{(\lambda+2W)^2}. \label{ratio}
\end{equation}
The ratio is below one, so near $H=0$ the coupled barrier lies below the simple formula. Here $2W/\lambda=0.27$, and the ratio is $1-0.27/1.27^2=0.83$.

For larger $|H|$ the lower eigenvalue was computed on a grid of $q$, and $h$ was adjusted until the reaction energy had the required value. The coupled barriers are 0.451 eV for O, 0.404 eV for H, 0.168 eV for OH and 0.006 eV for F. The first two hardly differ from the simple formula. For hydroxyl the formula is 0.012 eV too high relative to the coupled model, and for fluorine it gives 0.031 eV where almost no barrier is left.

The motion of the hydrogen nucleus is also quantized. The C--H stretch has the zero-point energy $\tfrac12\hbar\sqrt{k_s/\mu}$, where $\mu$ is the reduced mass of the carbon--hydrogen pair. With the curvature above it is 0.18 eV. At the top of the barrier this vibration has become the motion across it, and its zero-point energy is no longer paid. If no other mode changed, the barrier would fall by the full 0.18 eV, or $7\,k_{\rm B}T$ at 300 K, a factor of about a thousand in rate. New bending vibrations of the transferring atom offset part of this. An $E_0$ fitted to measured rates already contains the net shift for the reactions used in the fit.

Hydrogen can also tunnel. To size this at $H=0$, replace the cusp by the smooth barrier $U(z)=E_0\,\mathrm{sech}^2(z/a)$, where $z$ is the distance along the path and $a$ the width. For a particle of mass $m$, the curvature at the top defines a frequency through $m\omega_b^2=2E_0/a^2$. A rough value for such transfers is $\hbar\omega_b=0.18$ eV. It is a separate estimate and does not follow from the curves above. With the mass of hydrogen alone, the top of the coupled curve would give 0.58 eV and far more tunnelling. In the semiclassical approximation the transmission at energy $E$ is $P=1/(1+e^{2\theta})$, where
\begin{equation}
\theta=\frac1\hbar\int\!\sqrt{2m(U-E)}\,dz=\frac{2\sqrt{E_0}}{\hbar\omega_b}\,I(E),\qquad
I=\int\!\sqrt{E_0\,\mathrm{sech}^2u-E}\;du,
\end{equation}
with $u=z/a$ and both integrals taken between the turning points. Differentiating $I$ and substituting $v=\sinh u$,
\begin{equation}
\frac{dI}{dE}=-\frac12\int\frac{dv}{\sqrt{E_0-E-Ev^2}}=-\frac{\pi}{2\sqrt E}.
\end{equation}
Since $I(E_0)=0$, it follows that $I=\pi(\sqrt{E_0}-\sqrt E)$ and
\begin{equation}
2\theta=\frac{4\pi\sqrt{E_0}\,(\sqrt{E_0}-\sqrt{E})}{\hbar\omega_b}.
\end{equation}
The same expression, then negative, is used above the top. The thermal rate relative to that of a classical particle is
\begin{equation}
\kappa=\int_0^\infty P(E)\,e^{-(E-E_0)/k_{\rm B}T}\,\frac{dE}{k_{\rm B}T}.
\end{equation}
Numerical integration at 300 K gives $\kappa\approx11$, equivalent to a barrier lower by $k_{\rm B}T\ln\kappa=0.06$ eV. The exact transmission of the same barrier gives about 13. Since 300 K lies below the crossover temperature $\hbar\omega_b/(2\pi k_{\rm B})\approx330$ K, the factor is sensitive to the rough value of $\hbar\omega_b$: at 0.25 eV it is already of order $10^2$.

Set beside a real SiCOH film, an intrinsic barrier near half an electronvolt is of the right order for hydrogen abstraction from saturated carbon. The curvature of $1600\ \mathrm{eV/nm^2}$ is well below that of a real C--H stretch, because it is an effective value that absorbs both the electronic coupling and the softening of the stretched bond. Different radicals need not share one $E_0$, and a spread of 0.1 eV moves a rate near thermoneutrality by a factor of about 50 either way at 300 K, and by less at higher temperature. In a direct plasma, ions and ultraviolet photons also break bonds, and the model says nothing about them. Where thermal radicals dominate, at fixed radical density and prefactor, the classical rate changes with temperature by the fraction $E^\ddagger/(k_{\rm B}T^2)$ per kelvin. At 300 K this is $17.5/300$, about 6\% per kelvin, for atomic oxygen, and $1.2/300$, about 0.4\% per kelvin, for fluorine. Tunnelling gains weight on cooling, so the response of oxygen is weaker than the classical figure. For a smooth barrier with the forward and reverse heights of oxygen it is about 4\% per kelvin at $\hbar\omega_b=0.18$ eV, but only about 0.5\% per kelvin at 0.58 eV. With $\hbar\omega_b$ near 0.18 eV, and at fixed radical density and prefactor, cooling the wafer restrains hydrogen abstraction by oxygen atoms far more than abstraction by fluorine, whose small barrier leaves little for cooling to act on. This concerns the first abstraction step only, not the later reactions that remove the carbon from the film.
